**Averaged Rashba hopping and its behaviour at an interface**

The program builds the lattice Hamiltonian of a wire with Rashba coupling $\alpha(x)$ from the central-difference matrix and the diagonal matrix of $\alpha_j$. It asserts that the hopping from site $j+1$ to site $j$ has the spin part $i\sigma_y(\alpha_j+\alpha_{j+1})/(4a)$, where $a$ is the spacing, and that the Rashba matrix is Hermitian for a random profile. It also asserts the leading truncation error, the uniform bands, the slope jump at a sharp interface in a Zeeman field, and the first-order level error in a box. Scattering assertions cover flux conservation, the continuum reflection, its second-order convergence for a single step and the spin-rotation angle. For a step from 10 to 30 meV nm at $a=5$ nm, the output shows a spin-flip hopping of 2 meV across the interface and a reflection within 1% of the continuum value $9.21\times10^{-4}$. The unsymmetrized operator gives $R+T=0.813$ and $1.310$ for the two $\sigma_y$ states, where $R$ and $T$ are the reflection and transmission probabilities. The remaining lines size effects outside the model, among them band-edge mismatch, transverse mixing, interface width, temperature and disorder.

## Numerical check

```python
"""
Rashba wire with position-dependent coupling alpha(x), on a lattice.

Result under test: the symmetrized operator
    H = p^2/2m + V - (alpha p + p alpha) sigma_y / (2 hbar)
becomes, with central differences on sites of spacing a, a Hermitian matrix
whose hopping from site j+1 to site j is
    -t + i sigma_y (alpha_j + alpha_{j+1}) / (4 a),   t = hbar^2/(2 m a^2).
The matrix is assembled from products of the difference matrix and
diag(alpha), so the averaged hopping and Hermiticity are not put in by hand.

Units: energy meV, length nm, alpha meV nm.
C = hbar^2/(2m) in meV nm^2, so that m/hbar^2 = 1/(2C).
Spin order in each site block: up, down (along z).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

I_SIGMA_Y = np.array([[0.0, 1.0], [-1.0, 0.0]])
SIGMA_Z = np.diag([1.0, -1.0])
MEV = 1e-3 * const.e

mass_ratio = 0.025
alpha_left, alpha_right = 10.0, 30.0
spacing = 5.0
energy = 1.0
C = const.hbar**2 / (2 * mass_ratio * const.m_e) / MEV * 1e18
alpha_jump = alpha_right - alpha_left
delta = alpha_jump / (2 * C)


def rashba_matrix(alpha, a, symmetrized=True):
    n = len(alpha)
    difference = (np.eye(n, k=1) - np.eye(n, k=-1)) / (2 * a)
    coupling = np.diag(alpha)
    if symmetrized:
        orbital = (coupling @ difference + difference @ coupling) / 2
    else:
        orbital = coupling @ difference
    return np.kron(orbital, I_SIGMA_Y)


def hamiltonian(alpha, a, potential=0.0, zeeman=0.0, symmetrized=True):
    n = len(alpha)
    t = C / a**2
    scalar = t * (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1))
    scalar = scalar + np.diag(potential * np.ones(n))
    return (np.kron(scalar, np.eye(2)) + zeeman * np.kron(np.eye(n), SIGMA_Z)
            + rashba_matrix(alpha, a, symmetrized))


def step_profile(n):
    return np.where(np.arange(n) < n // 2, alpha_left, alpha_right)


def scatter(alpha, a, e, potential=None, symmetrized=True):
    """Reflection and transmission spin matrices; leads continue the ends.
    Without a Zeeman field, as here, a uniform lead whose hopping is a
    number times a rotation has a self-energy that
    is proportional to the unit spin matrix."""
    n = len(alpha)
    potential = np.zeros(n) if potential is None else potential
    t = C / a**2
    matrix = e * np.eye(2 * n) - hamiltonian(alpha, a, potential, 0.0,
                                             symmetrized)
    matrix = matrix.astype(complex)
    gammas = []
    for site in (0, n - 1):
        hop_squared = t**2 + (alpha[site] / (2 * a))**2
        detuning = e - 2 * t - potential[site]
        gamma = np.sqrt(4 * hop_squared - detuning**2)
        block = slice(2 * site, 2 * site + 2)
        matrix[block, block] -= (detuning - 1j * gamma) / 2 * np.eye(2)
        gammas.append(gamma)
    green = np.linalg.solve(matrix, np.eye(2 * n)[:, :2])
    reflect = -np.eye(2) + 1j * gammas[0] * green[:2]
    transmit = 1j * np.sqrt(gammas[0] * gammas[1]) * green[-2:]
    return reflect, transmit


def mean_probability(amplitudes):
    return np.sum(np.abs(amplitudes)**2) / 2


def spin_energy(alpha):
    return alpha**2 / (4 * C)


def wave_number(e, well):
    return np.sqrt((e + well) / C)


def step_reflection(e, well_left, well_right):
    k1, k2 = wave_number(e, well_left), wave_number(e, well_right)
    return ((k1 - k2) / (k1 + k2))**2


# --- averaged hopping and Hermiticity on an arbitrary rough profile ---
rng = np.random.default_rng(4)
rough_profile = rng.uniform(-30, 30, 30)
rough_matrix = rashba_matrix(rough_profile, spacing)
for j in range(29):
    average = (rough_profile[j] + rough_profile[j + 1]) / 2
    forward = rough_matrix[2*j:2*j+2, 2*j+2:2*j+4]
    backward = rough_matrix[2*j+2:2*j+4, 2*j:2*j+2]
    assert np.allclose(forward, I_SIGMA_Y * average / (2 * spacing))
    assert np.allclose(backward, -I_SIGMA_Y * average / (2 * spacing))
    assert np.allclose(rough_matrix[2*j:2*j+2, 2*j:2*j+2], 0)
assert np.max(np.abs(rough_matrix - rough_matrix.T)) < 1e-12

step_alpha = step_profile(20)
good = hamiltonian(step_alpha, spacing)
bad = hamiltonian(step_alpha, spacing, symmetrized=False)
good_defect = np.max(np.abs(good - good.T))
bad_defect = np.max(np.abs(bad - bad.T))
assert good_defect < 1e-12
assert abs(bad_defect - alpha_jump / (2 * spacing)) < 1e-10

# --- truncation error against symbolic derivatives, smooth profile ---
x = sp.symbols("x", real=True)
alpha_sym = 20 + 10 * sp.tanh(x / 30)
spinor_sym = [sp.exp(-(x / 40)**2) * sp.cos(x / 25),
              sp.exp(-(x / 50)**2) * sp.sin(x / 20 + 1)]
fine = 1.0
grid = np.arange(-60, 61) * fine


def on_grid(expression):
    return sp.lambdify(x, expression, "numpy")(grid)


spinor = np.array([on_grid(u) for u in spinor_sym]).T
exact = np.array([on_grid(alpha_sym * sp.diff(u, x)
                          + sp.diff(alpha_sym, x) * u / 2)
                  for u in spinor_sym]).T @ I_SIGMA_Y.T
leading = np.array([on_grid((alpha_sym * sp.diff(u, x, 3)
                             + sp.diff(alpha_sym * u, x, 3)) / 12)
                    for u in spinor_sym]).T @ I_SIGMA_Y.T
lattice = (rashba_matrix(on_grid(alpha_sym), fine)
           @ spinor.ravel()).reshape(-1, 2)
measured = ((lattice - exact) / fine**2)[1:-1]
truncation_mismatch = (np.max(np.abs(measured - leading[1:-1]))
                       / np.max(np.abs(leading)))
assert truncation_mismatch < 0.02

# --- uniform lattice bands from the matrix rows ---
uniform = hamiltonian(np.full(5, alpha_right), spacing)
t_hop = C / spacing**2
for k in (0.01, 0.07, -0.2):
    bloch = sum(uniform[4:6, 2*j:2*j+2] * np.exp(1j * k * spacing * (j - 2))
                for j in range(5))
    base = 2 * t_hop * (1 - np.cos(k * spacing))
    split = alpha_right / spacing * np.sin(k * spacing)
    for s in (1, -1):
        state = np.array([1, 1j * s]) / np.sqrt(2)
        assert np.allclose(bloch @ state, (base - s * split) * state)

# --- derivative jump at a sharp interface, with a Zeeman field ---
box_length = 200.0
n_box = 400
a_box = box_length / (n_box + 1)
_, vector = eigh(hamiltonian(step_profile(n_box), a_box, zeeman=0.3),
                 subset_by_index=[0, 0])
psi = vector.reshape(-1, 2)
right = psi[n_box // 2:n_box // 2 + 3]
left = psi[n_box // 2 - 3:n_box // 2][::-1]
slope_weights = np.array([-2.0, 3.0, -1.0]) / a_box
value_weights = np.array([15.0, -10.0, 3.0]) / 8
derivative_jump = slope_weights @ right + slope_weights @ left
interface_value = value_weights @ (left + right) / 2
expected_jump = delta * I_SIGMA_Y @ interface_value
jump_mismatch = (np.linalg.norm(derivative_jump - expected_jump)
                 / np.linalg.norm(expected_jump))
assert jump_mismatch < 0.01

# --- first-order level error of averaged hopping at a jump, hard-wall box ---
so_left, so_right = spin_energy(alpha_left), spin_energy(alpha_right)
half = box_length / 2


def box_condition(e):
    return sum(k / np.tan(k * half) for k in
               (wave_number(e, so_left), wave_number(e, so_right)))


box_exact = brentq(box_condition, 0.01, 1.3, xtol=1e-14)
norm = sum((half / 2 - np.sin(2 * k * half) / (4 * k)) / np.sin(k * half)**2
           for k in (wave_number(box_exact, so_left),
                     wave_number(box_exact, so_right)))
density = 1 / norm
predicted_slope = alpha_jump**2 / (16 * C) * density


def box_level(intervals):
    n = intervals - 1
    return eigh(hamiltonian(step_profile(n), box_length / intervals),
                eigvals_only=True, subset_by_index=[0, 0])[0]


slope_coarse, slope_fine = [(box_level(n) - box_exact) * n / box_length
                            for n in (101, 303)]
measured_slope = (3 * slope_fine - slope_coarse) / 2
assert abs(measured_slope / predicted_slope - 1) < 0.02

# --- scattering at the interface ---
R_exact = step_reflection(energy, so_left, so_right)
R_lattice = {}
for a in (10.0, 5.0, 2.5):
    r, tr = scatter(step_profile(20), a, energy)
    R_lattice[a] = mean_probability(r)
    assert abs(R_lattice[a] + mean_probability(tr) - 1) < 1e-9
error_ratio = (R_lattice[5.0] - R_exact) / (R_lattice[2.5] - R_exact)
assert abs(R_lattice[5.0] / R_exact - 1) < 0.05
assert 3.5 < error_ratio < 4.5

K_left, K_right = wave_number(energy, so_left), wave_number(energy, so_right)
wrong_sum, wrong_limit = {}, {}
for s in (1, -1):
    state = np.array([1, 1j * s]) / np.sqrt(2)
    for a in (0.1, spacing):
        r, tr = scatter(step_profile(20), a, energy, symmetrized=False)
        wrong_sum[s, a] = (np.linalg.norm(r @ state)**2
                           + np.linalg.norm(tr @ state)**2)
    denominator = K_left + K_right + s * delta
    wrong_limit[s] = (((K_left - K_right - s * delta) / denominator)**2
                      + 4 * K_left * K_right / denominator**2)
    assert abs(wrong_sum[s, 0.1] - wrong_limit[s]) < 0.01
    assert abs(wrong_limit[s] - 1) > 0.1

# --- spin rotation through two segments between leads without coupling ---
device = np.repeat([0.0, alpha_left, alpha_right, 0.0], [10, 20, 20, 10])
segment = 20 * spacing
theta = (alpha_left + alpha_right) * segment / (2 * C)
flip = []
for e in (energy, 3 * energy):
    _, tr = scatter(device, spacing, e)
    flip.append(abs(tr[1, 0])**2 / (abs(tr[0, 0])**2 + abs(tr[1, 0])**2))
    assert abs(tr[1, 0] / tr[0, 0] / -np.tan(theta) - 1) < 0.02
assert abs(flip[0] - np.sin(theta)**2) < 2e-3
assert abs(flip[0] - flip[1]) < 1e-9

# --- sizes of neglected effects ---
width = 60.0
subband_gap = 3 * np.pi**2 * C / width**2
mixing = alpha_right * 8 / (3 * width)
levels = np.arange(2, 2000, 2, dtype=float)
elements = alpha_right * 4 * levels / ((levels**2 - 1) * width)
transverse_shift = np.sum(elements**2 / ((levels**2 - 1)
                                         * np.pi**2 * C / width**2))
assert abs(transverse_shift / so_right - 1) < 1e-3
R_transverse = step_reflection(energy, 2 * so_left, 2 * so_right)

mismatch = 1.0
R_mismatch = mean_probability(scatter(
    step_profile(20), spacing, energy,
    np.where(np.arange(20) < 10, 0.0, -mismatch))[0])
assert abs(R_mismatch / step_reflection(energy, so_left, so_right + mismatch)
           - 1) < 0.05

smooth_width = 20.0
positions = (np.arange(60) - 29.5) * spacing
smooth = ((alpha_left + alpha_right) / 2
          + alpha_jump / 2 * np.tanh(positions / smooth_width))
R_smooth = mean_probability(scatter(smooth, spacing, energy)[0])
assert R_smooth < R_lattice[spacing]

temperature = 1.0
kT = const.k * temperature / MEV
u = np.linspace(-8, 8, 1601)
weight = 1 / np.cosh(u / 2)**2
R_thermal = (np.sum(weight * step_reflection(energy + kT * u, so_left,
                                             so_right)) / np.sum(weight))

gap_rough = 400.0
confinement = np.pi**2 * C / width**2
mass_change = 2 * (energy + confinement) / gap_rough
rashba_coefficient = 1.2
field_change = alpha_jump / rashba_coefficient
well_thickness = 10.0
mobility = 5e5
free_path = const.hbar * K_left * 1e9 * mobility * 1e-4 / const.e * 1e9
backscatter = 2 * segment / (2 * segment + free_path)

# --- report ---
print(f"effective mass: {mass_ratio} m_e; hbar^2/2m = {C:.1f} meV nm^2")
print(f"alpha left, right: {alpha_left:.0f}, {alpha_right:.0f} meV nm")
print(f"spacing a = {spacing:.0f} nm; energy E = {energy:.1f} meV")
print(f"spin-conserving hopping t = {t_hop:.2f} meV")
for name, j in (("left of", 8), ("across", 9), ("right of", 10)):
    print(f"spin-flip hopping {name} interface: "
          f"{good[2*j, 2*j+3]:+.3f} (up-down), "
          f"{good[2*j+1, 2*j+2]:+.3f} (down-up) meV")
print(f"reverse hopping across interface: {good[20, 19]:+.3f} (up-down), "
      f"{good[21, 18]:+.3f} (down-up) meV")
print(f"largest |H - H^dagger|, symmetrized: {good_defect:.1e} meV")
print(f"wrong ordering: up-down out {bad[18, 21]:+.3f}, "
      f"its partner down-up back {bad[21, 18]:+.3f} meV")
print(f"largest |H - H^dagger|, wrong ordering: {bad_defect:.3f} meV")
print(f"truncation error vs a^2 formula, mismatch: {truncation_mismatch:.1e}")
print(f"derivative-jump condition, mismatch: {jump_mismatch:.1e}")
print(f"m alpha^2/2hbar^2 left, right: {so_left:.4f}, {so_right:.4f} meV")
print(f"K left, right: {K_left:.5f}, {K_right:.5f} 1/nm")
print(f"delta = m(alpha jump)/hbar^2 = {delta:.5f} 1/nm")
print(f"continuum reflection R = {R_exact:.4e}, T = {1 - R_exact:.6f}")
for a, value in R_lattice.items():
    print(f"lattice R at a = {a:4.1f} nm: {value:.4e} "
          f"(relative error {value / R_exact - 1:+.2%})")
print(f"error ratio of R, a = 5 to 2.5 nm: {error_ratio:.2f}")
for s in (1, -1):
    print(f"wrong ordering, sigma_y = {s:+d}: R+T = {wrong_sum[s, spacing]:.3f}"
          f" at a = 5 nm, continuum limit {wrong_limit[s]:.3f}")
print(f"box {box_length:.0f} nm: continuum ground level {box_exact:.5f} meV")
print(f"level error per a: predicted {predicted_slope:.4e}, "
      f"lattice {measured_slope:.4e} meV/nm")
print(f"segments: 2 x {segment:.0f} nm; theta = {theta:.4f} rad")
print(f"spin-flip fraction: lattice {flip[0]:.4f}, "
      f"sin^2(theta) {np.sin(theta)**2:.4f}")
print(f"same fraction at E = {3 * energy:.0f} meV: {flip[1]:.4f}")
print(f"width {width:.0f} nm: subband gap {subband_gap:.2f} meV, "
      f"Rashba mixing {mixing:.2f} meV")
print(f"transverse second-order shift, right: {transverse_shift:.4f} meV")
print(f"R with transverse shift included: {R_transverse:.3e}")
print(f"R with band edge {mismatch:.0f} meV lower on right: {R_mismatch:.3e}")
print(f"R for tanh interface, length {smooth_width:.0f} nm: {R_smooth:.3e}")
print(f"kT at {temperature:.0f} K: {kT:.4f} meV; thermal R = {R_thermal:.3e}")
print(f"rough gap {gap_rough:.0f} meV: mass change from in-plane energy {mass_change:.1%}")
print(f"rough Rashba coefficient {rashba_coefficient} nm^2: field change "
      f"{field_change * 0.01:.3f} MV/cm")
print(f"drop over {well_thickness:.0f} nm well from that field: "
      f"{field_change * well_thickness:.0f} mV")
print(f"rough mobility {mobility:.0e} cm2/Vs: mean free path "
      f"{free_path:.0f} nm")
print(f"backscattering over segments if its length = mean free path: {backscatter:.2f}")
print("checks complete")
```

Running it gives:

```
effective mass: 0.025 m_e; hbar^2/2m = 1524.0 meV nm^2
alpha left, right: 10, 30 meV nm
spacing a = 5 nm; energy E = 1.0 meV
spin-conserving hopping t = 60.96 meV
spin-flip hopping left of interface: +1.000 (up-down), -1.000 (down-up) meV
spin-flip hopping across interface: +2.000 (up-down), -2.000 (down-up) meV
spin-flip hopping right of interface: +3.000 (up-down), -3.000 (down-up) meV
reverse hopping across interface: -2.000 (up-down), +2.000 (down-up) meV
largest |H - H^dagger|, symmetrized: 0.0e+00 meV
wrong ordering: up-down out +1.000, its partner down-up back +3.000 meV
largest |H - H^dagger|, wrong ordering: 2.000 meV
truncation error vs a^2 formula, mismatch: 4.6e-04
derivative-jump condition, mismatch: 8.4e-04
m alpha^2/2hbar^2 left, right: 0.0164, 0.1476 meV
K left, right: 0.02583, 0.02744 1/nm
delta = m(alpha jump)/hbar^2 = 0.00656 1/nm
continuum reflection R = 9.2109e-04, T = 0.999079
lattice R at a = 10.0 nm: 8.8785e-04 (relative error -3.61%)
lattice R at a =  5.0 nm: 9.1278e-04 (relative error -0.90%)
lattice R at a =  2.5 nm: 9.1901e-04 (relative error -0.23%)
error ratio of R, a = 5 to 2.5 nm: 4.00
wrong ordering, sigma_y = +1: R+T = 0.813 at a = 5 nm, continuum limit 0.811
wrong ordering, sigma_y = -1: R+T = 1.310 at a = 5 nm, continuum limit 1.311
box 200 nm: continuum ground level 0.29115 meV
level error per a: predicted 1.6346e-04, lattice 1.6350e-04 meV/nm
segments: 2 x 100 nm; theta = 1.3123 rad
spin-flip fraction: lattice 0.9343, sin^2(theta) 0.9347
same fraction at E = 3 meV: 0.9343
width 60 nm: subband gap 12.53 meV, Rashba mixing 1.33 meV
transverse second-order shift, right: 0.1476 meV
R with transverse shift included: 3.198e-03
R with band edge 1 meV lower on right: 3.450e-02
R for tanh interface, length 20 nm: 4.121e-04
kT at 1 K: 0.0862 meV; thermal R = 9.880e-04
rough gap 400 meV: mass change from in-plane energy 2.6%
rough Rashba coefficient 1.2 nm^2: field change 0.167 MV/cm
drop over 10 nm well from that field: 167 mV
rough mobility 5e+05 cm2/Vs: mean free path 850 nm
backscattering over segments if its length = mean free path: 0.19
checks complete
```
